# Terms of l^N from a generating function and mixed differences: a program that tests the result

```python
# Result under test: for N electrons in a shell l, the product over m and spin
#   Z = prod_m (1 + t x^m y^(1/2)) (1 + t x^m y^(-1/2))
# generates the numbers C(ML, MS) of determinants, and the number of terms is
#   a(L,S) = C(L,S) - C(L+1,S) - C(L,S+1) + C(L+1,S+1).
# Symbols: ML, MS = total orbital and spin projections; L, S = total orbital
# and spin quantum numbers. Spins are stored doubled (MS2 = 2 MS, S2 = 2 S).
from collections import Counter
from itertools import combinations
from math import comb, sqrt
import numpy as np

LETTERS = "SPDFGHIKLMNOQRTUV"


def spin_orbitals(l):
    return [(m, s2) for s2 in (-1, 1) for m in range(-l, l + 1)]


def expand_product(l):
    """Coefficients of Z, sorted by the power N of t."""
    poly = Counter({(0, 0, 0): 1})
    for m, s2 in spin_orbitals(l):
        new = Counter(poly)
        for (n, ml, ms2), c in poly.items():
            new[(n + 1, ml + m, ms2 + s2)] += c
        poly = new
    shells = [Counter() for _ in range(4 * l + 3)]
    for (n, ml, ms2), c in poly.items():
        shells[n][(ml, ms2)] = c
    return shells


def enumerate_determinants(l, n):
    """Direct count of the determinants in each (ML, MS2) sector."""
    return Counter((sum(o[0] for o in d), sum(o[1] for o in d))
                   for d in combinations(spin_orbitals(l), n))


def terms_from_differences(counts, n):
    terms = {}
    for L in range(max(k[0] for k in counts) + 1):
        for S2 in range(n % 2, n + 1, 2):
            a = (counts[(L, S2)] - counts[(L + 1, S2)]
                 - counts[(L, S2 + 2)] + counts[(L + 1, S2 + 2)])
            if a != 0:
                terms[(L, S2)] = a
    return terms


def raising_matrix(l, dets, kind):
    """Many-electron L+ or S+ in the determinant basis, with fermion signs."""
    orbs = spin_orbitals(l)
    where = {o: i for i, o in enumerate(orbs)}
    row = {d: i for i, d in enumerate(dets)}
    matrix = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        for p in det:
            m, s2 = orbs[p]
            if kind == "L":
                target, amp = (m + 1, s2), sqrt(l * (l + 1) - m * (m + 1))
            else:
                target, amp = (m, s2 + 2), 1.0
            q = where.get(target)
            if q is None or q in det:
                continue
            between = sum(min(p, q) < r < max(p, q) for r in det)
            final = tuple(sorted([r for r in det if r != p] + [q]))
            matrix[row[final], col] += (-1) ** between * amp
    return matrix


def terms_from_operators(l, n):
    """Diagonalize L^2 and S^2 together; check the dimension in every sector."""
    orbs = spin_orbitals(l)
    dets = list(combinations(range(len(orbs)), n))
    ml = np.array([sum(orbs[p][0] for p in d) for d in dets])
    ms2 = np.array([sum(orbs[p][1] for p in d) for d in dets])
    lp, sp = raising_matrix(l, dets, "L"), raising_matrix(l, dets, "S")
    lsq = lp.T @ lp + np.diag(ml * (ml + 1.0))
    ssq = sp.T @ sp + np.diag(ms2 / 2 * (ms2 / 2 + 1))
    # the large weight keeps different (L, S) pairs at different eigenvalues
    vec = np.linalg.eigh(lsq + 1000.0 * ssq)[1]
    lval = np.sum(vec * (lsq @ vec), axis=0)
    sval = np.sum(vec * (ssq @ vec), axis=0)
    L = np.rint((np.sqrt(1 + 4 * np.abs(lval)) - 1) / 2).astype(int)
    S2 = np.rint(np.sqrt(1 + 4 * np.abs(sval)) - 1).astype(int)
    assert np.allclose(lval, L * (L + 1), atol=1e-7)
    assert np.allclose(sval, S2 / 2 * (S2 / 2 + 1), atol=1e-7)
    sectors = set(zip(ml.tolist(), ms2.tolist()))
    terms = {}
    for key in set(zip(L.tolist(), S2.tolist())):
        group = vec[:, (L == key[0]) & (S2 == key[1])]
        weight = np.sum(group ** 2, axis=1)
        dims = {s: weight[(ml == s[0]) & (ms2 == s[1])].sum() for s in sectors}
        a = int(round(dims[key]))
        for s, dim in dims.items():
            inside = abs(s[0]) <= key[0] and abs(s[1]) <= key[1]
            assert abs(dim - (a if inside else 0)) < 1e-7
        terms[key] = a
    return terms


def subset_sums(l, k):
    """g_k: number of k-element subsets of {-l..l} with a given sum."""
    return Counter(sum(c) for c in combinations(range(-l, l + 1), k))


def label(key):
    return f"{key[1] + 1}{LETTERS[key[0]]}"


# Product expansion against explicit enumeration; electron-hole symmetry
shells = {l: expand_product(l) for l in range(4)}
for l in range(4):
    full = 4 * l + 2
    for n in range(full + 1):
        direct = enumerate_determinants(l, n)
        assert shells[l][n] == direct
        assert direct == enumerate_determinants(l, full - n)
    assert dict(shells[l][full]) == {(0, 0): 1}

# Difference formula against diagonalization of L^2 and S^2
cases = [(l, n) for l in range(3) for n in range(4 * l + 3)] + [(3, 3)]
operator_terms = {}
for l, n in cases:
    counts = shells[l][n]
    found = terms_from_operators(l, n)
    operator_terms[(l, n)] = found
    assert terms_from_differences(counts, n) == found
    assert sum(found.values()) == counts[(0, n % 2)]
    assert sum(a * (2 * L + 1) * (S2 + 1)
               for (L, S2), a in found.items()) == comb(4 * l + 2, n)
    for L in range(l * n + 1):
        for S2 in range(n % 2, n + 1, 2):
            at_least = sum(a for (L1, T2), a in found.items()
                           if L1 == L and T2 >= S2)
            assert counts[(L, S2)] - counts[(L + 1, S2)] == at_least

# Separate spin-up and spin-down factors reproduce every sector count
for l in range(4):
    for n in range(4 * l + 3):
        rebuilt = Counter()
        for up in range(max(0, n - 2 * l - 1), min(n, 2 * l + 1) + 1):
            for mu, gu in subset_sums(l, up).items():
                for nu, gd in subset_sums(l, n - up).items():
                    rebuilt[(mu + nu, 2 * up - n)] += gu * gd
        assert rebuilt == shells[l][n]

# Worked example: Co atom, 3d7 4s2
l, n = 2, 7
c7 = shells[l][n]
terms = terms_from_differences(c7, n)
print("Co atom, open shell 3d7: l =", l, ", N =", n, "(all numbers are dimensionless)")
print("Spin-orbitals in the shell:", 4 * l + 2)
print("Determinants of d7:", sum(c7.values()))
print("Full 4s2 shell, {(ML, 2MS): count}:", dict(shells[0][2]))
for k in range(1, 6):
    g = subset_sums(l, k)
    print(f"g_{k}(mu) for mu = 0..3:", [g[mu] for mu in range(4)])
print("Counts C(ML,MS) for ML = 0..6:")
for s2 in (1, 3, 5):
    print(f"  MS = {s2}/2:", [c7[(M, s2)] for M in range(7)])
print("First differences C(L,MS) - C(L+1,MS) for L = 0..5:")
for s2 in (1, 3):
    print(f"  MS = {s2}/2:", [c7[(L, s2)] - c7[(L + 1, s2)] for L in range(6)])
print("Mixed differences a(L,S) for L = 0..5:")
for s2 in (1, 3):
    print(f"  S = {s2}/2:", [terms.get((L, s2), 0) for L in range(6)])
print("Term, multiplicity a, states a(2L+1)(2S+1):")
for key in sorted(terms, key=lambda k: (-k[1], -k[0])):
    print(f"  {label(key)}: {terms[key]}, "
          f"{terms[key] * (2 * key[0] + 1) * (key[1] + 1)}")
print("Sum of states over terms:",
      sum(a * (2 * L + 1) * (S2 + 1) for (L, S2), a in terms.items()))
print("Total number of terms:", sum(terms.values()))
print("Number of different (L,S) pairs:", len(terms))
wrong = c7[(2, 1)] - 2 * c7[(3, 1)] + c7[(4, 1)]
assert wrong != operator_terms[(2, 7)][(2, 1)]
print("2D by mixed difference:", terms[(2, 1)])
print("2D by diagonalization of L^2 and S^2:", operator_terms[(2, 7)][(2, 1)])
print("2D by repeated ML difference (wrong rule):", wrong)
print("d3 has the same terms as d7:",
      operator_terms[(2, 3)] == operator_terms[(2, 7)])
print("Shells l^N checked by diagonalization:", len(cases))
print("PASS")
```

Running it gives:

```
Co atom, open shell 3d7: l = 2 , N = 7 (all numbers are dimensionless)
Spin-orbitals in the shell: 10
Determinants of d7: 120
Full 4s2 shell, {(ML, 2MS): count}: {(0, 0): 1}
g_1(mu) for mu = 0..3: [1, 1, 1, 0]
g_2(mu) for mu = 0..3: [2, 2, 1, 1]
g_3(mu) for mu = 0..3: [2, 2, 1, 1]
g_4(mu) for mu = 0..3: [1, 1, 1, 0]
g_5(mu) for mu = 0..3: [1, 0, 0, 0]
Counts C(ML,MS) for ML = 0..6:
  MS = 1/2: [8, 8, 6, 4, 2, 1, 0]
  MS = 3/2: [2, 2, 1, 1, 0, 0, 0]
  MS = 5/2: [0, 0, 0, 0, 0, 0, 0]
First differences C(L,MS) - C(L+1,MS) for L = 0..5:
  MS = 1/2: [0, 2, 2, 2, 1, 1]
  MS = 3/2: [0, 1, 0, 1, 0, 0]
Mixed differences a(L,S) for L = 0..5:
  S = 1/2: [0, 1, 2, 1, 1, 1]
  S = 3/2: [0, 1, 0, 1, 0, 0]
Term, multiplicity a, states a(2L+1)(2S+1):
  4F: 1, 28
  4P: 1, 12
  2H: 1, 22
  2G: 1, 18
  2F: 1, 14
  2D: 2, 20
  2P: 1, 6
Sum of states over terms: 120
Total number of terms: 8
Number of different (L,S) pairs: 7
2D by mixed difference: 2
2D by diagonalization of L^2 and S^2: 2
2D by repeated ML difference (wrong rule): 0
d3 has the same terms as d7: True
Shells l^N checked by diagonalization: 22
PASS
```
